# Why a shallow donor's second electron needs two exponents: a program that tests the result

```python
"""Two electrons on a hydrogenic donor (effective atomic units).
Result under test: the trial function exp(-z(r1+r2)) has minimum -121/256,
above the threshold -1/2 (no binding), while the singlet
exp(-a r1 - b r2) + exp(-b r1 - a r2) reaches about -0.5133 (binding 0.0133).
Symbols: a, b exponents; zeta = (a+b)/2; t = (a-b)/(a+b); q = 1 - t^2.
mix = 1: symmetrized singlet; mix = 0: plain product without exchange.
Effective hartree Ha* = Ha m/eps^2, effective bohr a* = a0 eps/m.
"""
from fractions import Fraction
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar, brentq
from pyscf import gto

# ---------- energy from the definition: two-electron quadrature ----------
node_R, weight_R = np.polynomial.legendre.leggauss(240)
node_x, weight_x = np.polynomial.legendre.leggauss(120)
frac = (node_x[None, :] + 1) / 2


def averages(a, b, mix):
    """Kinetic, nuclear, repulsion energies and mean larger radius."""
    r_max = 20 / min(a, b)
    far = (node_R[:, None] + 1) * r_max / 2
    near = far * frac
    w = weight_R[:, None] * weight_x[None, :] * r_max / 4 * far
    w = w * (far * near)**2
    total = np.zeros(5)
    for r1, r2 in ((far, near), (near, far)):
        f = np.exp(-a * r1 - b * r2)
        g = mix * np.exp(-b * r1 - a * r2)
        psi2 = (f + g)**2
        grad2 = (a * f + b * g)**2 + (b * f + a * g)**2
        total += [np.sum(w * psi2), np.sum(w * grad2) / 2,
                  -np.sum(w * psi2 * (1 / r1 + 1 / r2)),
                  np.sum(w * psi2 / far), np.sum(w * psi2 * far)]
    return total[1:] / total[0]


def energy(a, b, mix=1):
    return float(np.sum(averages(a, b, mix)[:3]))


# the angular average of 1/r12 is 1/(larger radius)
shell = quad(lambda c: 0.5 / np.sqrt(1.3**2 + 0.7**2 - 2 * 1.3 * 0.7 * c),
             -1, 1)[0]
assert abs(shell - 1 / 1.3) < 1e-10


# ---------- derived formulas ----------
def coefficients(q, mix=1):
    """A and B in E = A zeta^2 - B zeta."""
    if mix == 0:
        return 2 - q, 2 - q * (4 + q) / 8
    return ((2 - q + q**4) / (1 + q**3),
            2 - q * (4 + q + 5 * q**2) / (8 * (1 + q**3)))


def best_scale_energy(q, mix=1):
    A, B = coefficients(q, mix)
    return -B**2 / (4 * A)


for a, b in ((1.4, 0.5), (1.0, 0.3), (0.8, 0.8)):
    S = 8 * (a * b)**1.5 / (a + b)**3
    J = a * b * (a * a + 3 * a * b + b * b) / (a + b)**3
    K = 5 * S**2 * (a + b) / 16
    h_aa, h_bb = a * a / 2 - a, b * b / 2 - b
    h_ab = S * (a * b - (a + b)) / 2
    S_num = quad(lambda r: 4 * (a * b)**1.5 * r * r * np.exp(-(a + b) * r),
                 0, np.inf)[0]
    assert abs(S - S_num) < 1e-8
    assert abs(averages(a, b, 0)[2] - J) < 1e-7
    assert abs(averages(a, b, 1)[2] - (J + K) / (1 + S**2)) < 1e-7
    full = (h_aa + h_bb + 2 * S * h_ab + J + K) / (1 + S**2)
    assert abs(energy(a, b) - full) < 1e-7

product_scan = []
for q in np.linspace(0.2, 1.0, 17):
    t = np.sqrt(max(0.0, 1 - q))
    for mix in (0, 1):
        kin, nuc, rep, _ = averages(1 + t, 1 - t, mix)
        A, B = coefficients(q, mix)
        assert abs(kin - A) < 1e-6 and abs(nuc + rep + B) < 1e-6
        scaled = -(nuc + rep)**2 / (4 * kin)
        if mix == 0:
            product_scan.append(scaled)
assert min(product_scan) > -0.5          # splitting without exchange fails
for q in np.linspace(0.001, 1, 1000):
    assert best_scale_energy(q, 0) > -0.5

# ---------- shared exponent ----------
shared = minimize_scalar(lambda z: energy(z, z), bounds=(0.3, 1.2),
                         method="bounded", options={"xatol": 1e-9})
assert abs(shared.fun + 121 / 256) < 1e-8 and abs(shared.x - 11 / 16) < 1e-5
assert shared.fun > -0.5
t_small = 0.03
kin, nuc, rep, _ = averages(1 + t_small, 1 - t_small, 1)
curvature = (-(nuc + rep)**2 / (4 * kin) - shared.fun) / t_small**2
assert abs(curvature + 33 / 128) < 0.01   # remainder is of order t^2

# ---------- two exponents ----------
direct = minimize(lambda p: energy(*np.abs(p)), [1.0, 0.35],
                  method="Nelder-Mead",
                  options={"xatol": 1e-7, "fatol": 1e-12, "maxiter": 400})
a_best, b_best = sorted(np.abs(direct.x), reverse=True)
reduced = minimize_scalar(best_scale_energy, bounds=(0.3, 1.0),
                          method="bounded", options={"xatol": 1e-10})
q_best = reduced.x
A, B = coefficients(q_best)
zeta, t = B / (2 * A), np.sqrt(1 - q_best)
assert abs(direct.fun - reduced.fun) < 1e-8
assert abs(a_best - zeta * (1 + t)) < 1e-3
assert abs(b_best - zeta * (1 - t)) < 1e-3
binding = -0.5 - direct.fun
assert 0.0125 < binding < 0.0135
parts_shared = averages(shared.x, shared.x, 1)
parts_split = averages(a_best, b_best, 1)
assert abs(parts_split[0] + direct.fun) < 1e-4   # virial relation

q_hand = Fraction(2, 3)
A_hand, B_hand = coefficients(q_hand)
E_hand = -B_hand**2 / (4 * A_hand)
z_hand, t_hand = float(B_hand / (2 * A_hand)), np.sqrt(1 / 3)
a_hand, b_hand = z_hand * (1 + t_hand), z_hand * (1 - t_hand)
assert E_hand == Fraction(-35643, 69440)
assert abs(energy(a_hand, b_hand) - float(E_hand)) < 1e-8


# ---------- freer trial functions in a Gaussian basis ----------
def orthonormal_integrals(shells):
    mol = gto.M(atom="H 0 0 0", charge=-1, spin=0, basis={"H": shells},
                verbose=0)
    s, u = np.linalg.eigh(mol.intor("int1e_ovlp"))
    keep = s > 1e-7
    X = u[:, keep] / np.sqrt(s[keep])
    h = X.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ X
    eri = mol.intor("int2e", aosym="s1")
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, X, X, X, X, optimize=True)
    return h, eri


def pair_ground_energy(h, eri):
    n = len(h)
    one = np.eye(n)
    H = np.kron(h, one) + np.kron(one, h)
    H += eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    return eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]


s_shells = [[0, [0.004 * 3.0**k, 1.0]] for k in range(10)]
p_shells = [[1, [0.01 * 3.0**k, 1.0]] for k in range(6)]
d_shells = [[2, [0.05 * 3.0**k, 1.0]] for k in range(3)]
h_s, eri_s = orthonormal_integrals(s_shells)
one_energy, one_vec = np.linalg.eigh(h_s)
assert abs(one_energy[0] + 0.5) < 5e-4
eri_flat = eri_s.reshape(len(h_s)**2, -1)


def shared_orbital_energy(c):
    c = c / np.linalg.norm(c)
    d = np.outer(c, c).ravel()
    return 2 * c @ h_s @ c + d @ eri_flat @ d


free_orbital = minimize(shared_orbital_energy, one_vec[:, 0], method="BFGS",
                        options={"maxiter": 1000})
assert np.max(np.abs(free_orbital.jac)) < 1e-3
assert -0.5 < free_orbital.fun < shared.fun
E_radial = pair_ground_energy(h_s, eri_s)
E_spd = pair_ground_energy(*orthonormal_integrals(
    s_shells + p_shells + d_shells))
assert E_spd < E_radial < direct.fun < -0.5

# ---------- donor in an amorphous oxide: rough typical inputs ----------
mass, eps, eps_high = 0.34, 10.0, 4.0
phonon, tail = 0.050, 0.015              # eV
n_cm3, temperature = 1e17, 300.0
field_MV = 0.01                          # MV/cm
core_nm = 0.3
Ha = sc.physical_constants["Hartree energy in eV"][0]
a0 = sc.physical_constants["Bohr radius"][0] * 1e9
Ha_eff, a_eff = Ha * mass / eps**2, a0 * eps / mass
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9         # eV nm
kin_c = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18    # eV nm^2
step = 0.01
r = step * np.arange(1, 4001)
donor = eigh_tridiagonal(2 * kin_c / step**2 - coulomb / (eps * r),
                         np.full(len(r) - 1, -kin_c / step**2),
                         eigvals_only=True, select="i",
                         select_range=(0, 0))[0]
assert abs(donor / (-Ha_eff / 2) - 1) < 1e-3
Eb = binding * Ha_eff
far_nm = parts_split[3] * a_eff

# temperature and degeneracy
kT = sc.k * temperature / sc.e
n = n_cm3 * 1e-21                        # per nm^3


def density(mu):
    dos = 1 / (2 * np.pi**2 * kin_c**1.5)
    return dos * quad(lambda y: 2 * y * y / (1 + np.exp((y * y - mu) / kT)),
                      0, 1.1, epsabs=1e-13, limit=200)[0]


Nc = 2 * (kT / (4 * np.pi * kin_c))**1.5
mu = brentq(lambda m: density(m) - n, -0.5, 0.2)
ratio = n / (2 * Nc) * np.exp(Eb / kT)
assert abs(ratio / (0.5 * np.exp((mu + Eb) / kT)) - 1) < 0.03
# screening by free carriers
debye = np.sqrt(eps * kT / (4 * np.pi * coulomb * n))
slope = (density(mu + 1e-3) - density(mu - 1e-3)) / 2e-3
assert abs(debye / np.sqrt(eps / (4 * np.pi * coulomb * slope)) - 1) < 0.03
# electric field: drop across the outer orbit, and tunnelling exponent
field = field_MV * 0.1                   # V/nm
drop = field * far_nm
tunnel = 4 * Eb**1.5 / (3 * field * np.sqrt(kin_c))
wkb = quad(lambda x: 2 * np.sqrt(max(0.0, Eb - field * x) / kin_c),
           0, Eb / field)[0]
assert abs(tunnel / wkb - 1) < 1e-5
# lattice polarization: coupling constant checked by second-order sum
contrast, omega = 1 / eps_high - 1 / eps, phonon / Ha
alpha = contrast * np.sqrt(mass / (2 * omega))
q_unit = np.sqrt(2 * mass * omega)
shift = contrast * omega / np.pi * quad(
    lambda x: q_unit / (omega * (1 + x * x)), 0, np.inf)[0]
assert abs(shift / (alpha * omega) - 1) < 1e-8
Eb_high = binding * Ha * mass / eps_high**2
core_weight = quad(lambda x: 4 * x * x * np.exp(-2 * x),
                   0, core_nm / a_eff)[0]

# ---------- output ----------
print("Effective atomic units (Ha*, a*)")
print(f"shared exponent: {shared.x:.4f} 1/a*")
print(f"shared exponent energy: {shared.fun:.5f} Ha*")
print(f"shared energy minus threshold: {shared.fun + 0.5:.5f} Ha*")
print(f"coefficient of t^2 at t=0.03: {curvature:.4f} Ha*")
print(f"hand choice q=2/3: A={A_hand}, B={B_hand}")
print(f"hand choice exponents: {a_hand:.4f}, {b_hand:.4f} 1/a*")
print(f"hand choice energy: {E_hand} = {float(E_hand):.6f} Ha*")
print(f"best q: {q_best:.4f}; zeta: {zeta:.4f} 1/a*")
print(f"best exponents a, b: {a_best:.4f}, {b_best:.4f} 1/a*")
print(f"two-exponent energy: {direct.fun:.6f} Ha*")
print(f"binding of second electron: {binding:.6f} Ha*")
for name, p in (("shared", parts_shared), ("split", parts_split)):
    print(f"{name}: kinetic {p[0]:.4f}, nuclear {p[1]:.4f}, "
          f"repulsion {p[2]:.4f} Ha*")
print(f"mean larger radius, shared: {parts_shared[3]:.3f} a*")
print(f"mean larger radius, split: {parts_split[3]:.3f} a*")
print(f"plain product, lowest in scan q=0.2-1: {min(product_scan):.5f} Ha*")
print(f"free-shape shared orbital: {free_orbital.fun:.4f} Ha*")
print(f"CI, s functions: {E_radial:.4f} Ha*")
print(f"CI, s+p+d functions: {E_spd:.4f} Ha*")
print("Donor in amorphous In-Ga-Zn oxide (rough inputs)")
print(f"mass {mass} m_e; permittivity {eps:.0f}; high-freq. {eps_high:.0f}")
print(f"phonon {phonon*1e3:.0f} meV; band tail {tail*1e3:.0f} meV")
print(f"electrons {n_cm3:.0e} cm^-3; T {temperature:.0f} K; "
      f"field {field_MV} MV/cm")
print(f"effective bohr: {a_eff:.3f} nm")
print(f"effective hartree: {Ha_eff*1e3:.2f} meV")
print(f"neutral donor depth: {Ha_eff*500:.2f} meV")
print(f"finite-difference donor level: {donor*1e3:.2f} meV")
print(f"second-electron binding, two-exponent function: {Eb*1e3:.3f} meV")
print(f"mean larger radius, two-exponent function: {far_nm:.2f} nm")
print(f"thermal energy kT: {kT*1e3:.2f} meV")
print(f"temperature where kT = binding: {Eb*sc.e/sc.k:.1f} K")
print(f"band density of states Nc: {Nc*1e21:.2e} cm^-3")
print(f"degeneracy measure n/Nc: {n/Nc:.4f}")
print(f"occupation ratio N-/N0, neutral ground level only: {ratio:.4f}")
print(f"Debye length: {debye:.2f} nm")
print(f"donor spacing on a cubic grid at equal density: {n**(-1/3):.1f} nm")
print(f"field drop over larger radius: {drop*1e3:.2f} meV")
print(f"tunnelling exponent: {tunnel:.3f}")
print(f"band tail / binding: {tail/Eb:.1f}")
print(f"polaron coupling alpha: {alpha:.2f}")
print(f"polaron band shift: {alpha*phonon*1e3:.1f} meV")
print(f"binding with high-freq. permittivity: {Eb_high*1e3:.2f} meV")
print(f"neutral-donor weight within {core_nm} nm: {core_weight:.4f}")
print("done: every assertion held")
```

Running it gives:

```
Effective atomic units (Ha*, a*)
shared exponent: 0.6875 1/a*
shared exponent energy: -0.47266 Ha*
shared energy minus threshold: 0.02734 Ha*
coefficient of t^2 at t=0.03: -0.2575 Ha*
hand choice q=2/3: A=124/105, B=109/70
hand choice exponents: 1.0399, 0.2786 1/a*
hand choice energy: -35643/69440 = -0.513292 Ha*
best q: 0.6732; zeta: 0.6612 1/a*
best exponents a, b: 1.0392, 0.2832 1/a*
two-exponent energy: -0.513303 Ha*
binding of second electron: 0.013303 Ha*
shared: kinetic 0.4727, nuclear -1.3750, repulsion 0.4297 Ha*
split: kinetic 0.5133, nuclear -1.3225, repulsion 0.2958 Ha*
mean larger radius, shared: 2.864 a*
mean larger radius, split: 4.796 a*
plain product, lowest in scan q=0.2-1: -0.49875 Ha*
free-shape shared orbital: -0.4879 Ha*
CI, s functions: -0.5144 Ha*
CI, s+p+d functions: -0.5273 Ha*
Donor in amorphous In-Ga-Zn oxide (rough inputs)
mass 0.34 m_e; permittivity 10; high-freq. 4
phonon 50 meV; band tail 15 meV
electrons 1e+17 cm^-3; T 300 K; field 0.01 MV/cm
effective bohr: 1.556 nm
effective hartree: 92.52 meV
neutral donor depth: 46.26 meV
finite-difference donor level: -46.26 meV
second-electron binding, two-exponent function: 1.231 meV
mean larger radius, two-exponent function: 7.46 nm
thermal energy kT: 25.85 meV
temperature where kT = binding: 14.3 K
band density of states Nc: 4.97e+18 cm^-3
degeneracy measure n/Nc: 0.0201
occupation ratio N-/N0, neutral ground level only: 0.0105
Debye length: 11.95 nm
donor spacing on a cubic grid at equal density: 21.5 nm
field drop over larger radius: 7.46 meV
tunnelling exponent: 0.172
band tail / binding: 12.2
polaron coupling alpha: 1.44
polaron band shift: 72.1 meV
binding with high-freq. permittivity: 7.69 meV
neutral-donor weight within 0.3 nm: 0.0072
done: every assertion held
```
